**Square-to-elongated transition of a strained island: logarithmic and full elastic energies**

The program treats a rectangular island with widths $s,t$, fixed height $h$, edge energy $\Gamma$ and elastic constant $c$. The reference width is $\alpha_0=e\,p\,e^{\Gamma/(ch)}$, where $p=e^{-3/2}h\cot\theta$ and $\theta$ is the facet angle. By minimizing the energy per volume of squares numerically, and by comparing squares with slightly stretched rectangles, it asserts that the logarithmic energy has its optimal square at $\alpha_0$ and its instability at $e\alpha_0$. For the full energy of the rectangle, with isotropic elasticity and thin edges, it asserts that the threshold is $e^{2\sqrt2-3}$ times the optimal square width. It also compares the full elastic energy with a Fourier sum over a sloped island, and the isotropic surface response with a solution built from decaying modes. Further assertions cover the elongated branches, the square-root onset and the long-island width. For the rough Si-Ge example, treated as elastically isotropic, the output gives thresholds of 203 nm (logarithmic) and 136 nm (full), with optimal squares of 75 nm and 162 nm. That the full-energy threshold lies below the optimal width is not general: with the example's cubic constants and edge normals along [110], the full angular response, which this program does not include, puts the threshold at about 348 nm and the optimal square at about 295 nm. The output also shows that the absolute widths are very sensitive to facet energy and elastic constants.

## Program and output

```python
"""
Shape transition of a strained epitaxial island of fixed height h.
Widths s, t (at mid-height); edge energy Gamma; elastic constant c.
Logarithmic energy (Tersoff-Tromp):
  E = 2(s+t) h Gamma - 2 c h^2 [t ln(s/p) + s ln(t/p)],
  p = exp(-3/2) h cot(theta).
Result under test: the square is optimal at alpha0 = e p exp(Gamma/(c h))
and unstable above e*alpha0.  With the full isotropic elastic energy of a thin-edged rectangle
the threshold is instead exp(2 sqrt2 - 3) times the optimal square width.
All lengths in nm, energies in eV inside the functions.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar

J_PER_M2 = 1e-18 / const.e          # J/m^2 -> eV/nm^2
GPA = 1e9 * 1e-27 / const.e         # GPa -> eV/nm^3
root2 = np.sqrt(2.0)

# ---------- rough inputs: Si-Ge alloy island on Si(001) ----------
mu_gpa, nu, misfit = 55.0, 0.20, 0.02
height, theta_deg = 3.0, 25.24
gamma_facet, gamma_top = 1.0, 1.0   # J/m^2
c11, c12, c44 = 148.0, 56.0, 74.0   # GPa, cubic, for the anisotropy estimate
burgers, temperature = 0.384, 870.0  # nm, K

theta = np.radians(theta_deg)
stress_gpa = 2 * mu_gpa * (1 + nu) / (1 - nu) * misfit
c_gpa = stress_gpa**2 * (1 - nu) / (2 * np.pi * mu_gpa)
c_el = c_gpa * GPA
gamma_edge_si = gamma_facet / np.sin(theta) - gamma_top / np.tan(theta)
gamma_edge = gamma_edge_si * J_PER_M2
edge_width = height / np.tan(theta)
p_len = np.exp(-1.5) * edge_width
exponent = gamma_edge / (c_el * height)
b_len = p_len * np.exp(exponent)
alpha0 = np.e * b_len


# ---------- half-space compliance from decaying plane-strain modes ----------
def surface_compliance(C11, C33, C13, C44):
    """u_x per unit shear traction at wave number 1, traction-free normally."""
    squares = np.roots([C44 * C33,
                        (C13 + C44)**2 - C44**2 - C11 * C33, C11 * C44])
    decay = np.sqrt(squares.astype(complex))
    w_amp = 1j * (C44 * decay**2 - C11) / (decay * (C13 + C44))
    tractions = np.array([C44 * (decay + 1j * w_amp),
                          1j * C13 + C33 * decay * w_amp])
    return np.linalg.solve(tractions, np.array([1.0, 0.0])).sum().real


lame = 2 * mu_gpa * nu / (1 - 2 * nu)
# tiny detuning of the shear constant separates the isotropic double root
iso_numeric = surface_compliance(lame + 2 * mu_gpa, lame + 2 * mu_gpa,
                                 lame, mu_gpa * (1 + 1e-4))
iso_formula = (1 - nu) / mu_gpa
assert abs(iso_numeric / iso_formula - 1) < 1e-3


# ---------- elastic shape functions ----------
def shape_log(s, t, p):
    return t * np.log(s / p) + s * np.log(t / p)


def shape_full(s, t, p):
    D = np.hypot(s, t)
    return (t * np.log(2 * s * t / ((t + D) * p))
            + s * np.log(2 * s * t / ((s + D) * p)) + 2 * (D - s - t))


def shape_fourier(s, t, w, cell):
    """Same quantity from the Fourier energy of a sloped island in a cell."""
    dk = 2 * np.pi / cell
    k = dk * np.arange(int(80 / w / dk) + 1)
    weight = np.where(k == 0, 1.0, 2.0)

    def power(a):
        profile = a * np.sinc(k * a / (2 * np.pi)) * np.sinc(k * w / (2 * np.pi))
        return weight * profile**2
    ps, pt = power(s), power(t)
    total = sum(ps[i] * np.dot(np.sqrt(k[i]**2 + k**2), pt)
                for i in range(len(k)))
    return 0.5 * np.pi * total / cell**2


corner, fourier_error, log_error = [], [], []
for t_test in (1.0, 2.0):
    residual = []
    for w in (0.08, 0.04):
        # periodic images fall as cell^-3 and are extrapolated away
        isolated = (8 * shape_fourier(1.0, t_test, w, 16.0)
                    - shape_fourier(1.0, t_test, w, 8.0)) / 7
        residual.append(isolated - shape_full(1.0, t_test, w * np.exp(-1.5)))
    corner.append(residual[0] / 0.08)
    # corner energy is linear in edge width and is extrapolated away
    fourier_error.append(abs(2 * residual[1] - residual[0]))
    log_error.append(shape_log(1.0, t_test, 1.0) - shape_full(1.0, t_test, 1.0))
assert max(fourier_error) < 0.01
assert min(np.abs(log_error)) > 0.5
assert abs(corner[0] - corner[1]) < 0.04   # corner term independent of shape


# ---------- energies, optima and thresholds ----------
def energy(s, t, shape):
    return (2 * (s + t) * height * gamma_edge
            - 2 * c_el * height**2 * shape(s, t, p_len))


def best_square(shape, extra=0.0):
    def per_volume(x):
        a = b_len * np.exp(x)
        e_total = energy(a, a, shape) - 2 * c_el * height**2 * extra
        return e_total / (height * a * a)
    res = minimize_scalar(per_volume, bounds=(0.2, 4), method="bounded",
                          options={"xatol": 1e-10})
    return b_len * np.exp(res.x)


def threshold(shape, d=0.01):
    def curvature(x):
        a = b_len * np.exp(x)
        return (energy(a * np.exp(-d), a * np.exp(d), shape)
                - energy(a, a, shape)) / d**2
    return b_len * np.exp(brentq(curvature, 0.5, 4))


def best_delta(a, shape, top=4.0):
    res = minimize_scalar(
        lambda d: energy(a * np.exp(-d), a * np.exp(d), shape),
        bounds=(0, top), method="bounded", options={"xatol": 1e-10})
    return res.x


opt_log, opt_full = best_square(shape_log), best_square(shape_full)
crit_log, crit_full = threshold(shape_log), threshold(shape_full)
assert abs(opt_log / alpha0 - 1) < 1e-5
assert abs(crit_log / opt_log / np.e - 1) < 1e-4
assert abs(opt_full / (b_len * (1 + root2) / 2 * np.exp(3 - root2)) - 1) < 1e-5
assert abs(crit_full / (b_len * (1 + root2) / 2 * np.exp(root2)) - 1) < 1e-4
assert abs(crit_full / opt_full / np.exp(2 * root2 - 3) - 1) < 1e-4

# the logarithmic optimum beats every other rectangle on a wide grid
grid = b_len * np.exp(np.linspace(0, 7, 281))
S, T = np.meshgrid(grid, grid)
density_log = energy(S, T, shape_log) / (height * S * T)
density_full = energy(S, T, shape_full) / (height * S * T)
square_log = energy(alpha0, alpha0, shape_log) / (height * alpha0**2)
square_full = energy(opt_full, opt_full, shape_full) / (height * opt_full**2)
wire = -2 * c_el * height / alpha0
assert density_log.min() >= square_log * (1 + 1e-12)
assert density_full.min() > wire and wire < square_full
# the full-energy optimal square is a saddle: stretching lowers its energy
assert energy(opt_full * np.exp(-0.1), opt_full * np.exp(0.1), shape_full) \
    < energy(opt_full, opt_full, shape_full)

# elongated branch of the logarithmic energy
branch_rows = []
for r in (2.0, 4.0, 10.0):
    s_formula = alpha0 * r**(1 / (r - 1))
    a = s_formula * np.sqrt(r)
    d = best_delta(a, shape_log)
    assert abs(a * np.exp(-d) / s_formula - 1) < 1e-5
    assert abs(np.log(a / alpha0) - d / np.tanh(d)) < 1e-5
    branch_rows.append((r, a * np.exp(-d), a * np.exp(d)))


# elongated branch of the full energy
def full_branch(d):
    """ln(2a/b) at which log half-aspect d is stationary."""
    x, y = np.exp(d), np.exp(-d)
    diag = np.hypot(x, y)
    return 1 + (x * np.log(x + diag) - y * np.log(y + diag)) / (x - y)


a_compare = np.e * alpha0
d_full = best_delta(a_compare, shape_full)
assert abs(np.log(2 * a_compare / b_len) - full_branch(d_full)) < 1e-5
assert np.all(np.diff(full_branch(np.linspace(0.01, 8, 800))) > 0)
a_long = 30 * b_len
width_long = a_long * np.exp(-best_delta(a_long, shape_full))
assert abs(width_long / alpha0 - 1) < 0.02

# square-root onset just above each threshold
step = 0.005
onset_log = best_delta(np.e * alpha0 * np.exp(step), shape_log, 1.0)**2 / step
a_c = b_len * (1 + root2) / 2 * np.exp(root2)
onset_full = best_delta(a_c * np.exp(step), shape_full, 1.0)**2 / step
assert abs(onset_log / 3 - 1) < 0.03
assert abs(onset_full / (6 / (4 * root2 - 2)) - 1) < 0.03

gain = (energy(a_compare, a_compare, shape_full)
        - energy(a_compare * np.exp(-d_full), a_compare * np.exp(d_full),
                 shape_full))
kT = const.k * temperature / const.e
assert gain > 0

# ---------- size of neglected effects ----------
biaxial = c11 + c12 - 2 * c12**2 / c11
comp_100 = surface_compliance(c11, c11, c12, c44)
comp_110 = surface_compliance((c11 + c12) / 2 + c44, c11, c12, c44)
c_cubic = (biaxial * misfit)**2 * comp_110 / (2 * np.pi)
aniso_factor = np.exp(exponent * (c_gpa / c_cubic - 1))
facet_factor = np.exp(0.01 * gamma_facet / np.sin(theta) * J_PER_M2
                      / (c_el * height))
slope_factor = np.exp(np.tan(theta))
opt_corner = best_square(shape_full, corner[0] * edge_width)
prefactor = burgers * (1 - nu / 4) / (8 * np.pi * (1 + nu) * misfit * 0.5)
h_disloc = brentq(lambda h: h - prefactor * (np.log(h / burgers) + 1), 1.5, 50)
assert height < h_disloc
assert edge_width < 0.2 * alpha0

# ---------- output ----------
print(f"shear modulus {mu_gpa:.0f} GPa, Poisson ratio {nu:.2f}")
print(f"misfit {100*misfit:.1f} %, height {height:.1f} nm")
print(f"facet angle {theta_deg:.2f} degrees")
print(f"facet, top surface energy {gamma_facet:.2f}, {gamma_top:.2f} J/m^2")
print(f"misfit stress {stress_gpa:.3f} GPa")
print(f"elastic constant c {c_gpa*1000:.2f} MPa")
print(f"c*h {c_gpa*height:.4f} J/m^2")
print(f"edge energy Gamma {gamma_edge_si:.4f} J/m^2")
print(f"exponent Gamma/(c h) {exponent:.3f}")
print(f"sloping edge width w {edge_width:.2f} nm")
print(f"cutoff length phi*h {p_len:.3f} nm")
print(f"length b {b_len:.2f} nm")
print(f"alpha0 = e*b {alpha0:.2f} nm")
print(f"compliance*modulus, modes {iso_numeric*mu_gpa:.5f}")
print(f"compliance*modulus, formula {iso_formula*mu_gpa:.5f}")
print(f"Fourier minus full B, largest, s=1 {max(fourier_error):.5f}")
print(f"log minus full B, s=t=1 {log_error[0]:.4f}")
print(f"log minus full B, s=1 t=2 {log_error[1]:.4f}")
print(f"corner coefficient, t=1 and t=2: {corner[0]:.3f}, {corner[1]:.3f}")
print(f"LOG energy: optimal square width {opt_log:.2f} nm")
print(f"LOG energy: threshold width {crit_log:.2f} nm")
print(f"LOG energy: threshold/optimum {crit_log/opt_log:.4f}")
for r, s_val, t_val in branch_rows:
    print(f"LOG branch aspect {r:.0f}: s {s_val:.1f} nm, t {t_val:.1f} nm")
print(f"LOG onset delta^2/ln(a/a_c) {onset_log:.3f}")
print(f"FULL energy: optimal square width {opt_full:.2f} nm")
print(f"FULL energy: threshold width {crit_full:.2f} nm")
print(f"FULL energy: threshold/optimum {crit_full/opt_full:.4f}")
print(f"FULL energy: threshold/alpha0 {crit_full/alpha0:.4f}")
print(f"FULL onset delta^2/ln(a/a_c) {onset_full:.3f}")
print(f"energy/volume, LOG best square {square_log*1000:.3f} meV/nm^3")
print(f"energy/volume, FULL best square {square_full*1000:.3f} meV/nm^3")
print(f"energy/volume, infinite wire {wire*1000:.3f} meV/nm^3")
print(f"FULL at sqrt(st)={a_compare:.1f} nm: aspect {np.exp(2*d_full):.2f}")
print(f"  its widths {a_compare*np.exp(-d_full):.1f} nm, "
      f"{a_compare*np.exp(d_full):.1f} nm")
print(f"  energy gain over square {gain:.2f} eV")
print(f"FULL at sqrt(st)={a_long:.0f} nm: width/alpha0 {width_long/alpha0:.4f}")
print(f"thermal energy at {temperature:.0f} K {kT:.4f} eV")
print(f"cubic constants C11 C12 C44 {c11:.0f} {c12:.0f} {c44:.0f} GPa")
print(f"cubic compliance [100], [110] {comp_100:.5f}, {comp_110:.5f} 1/GPa")
print(f"cubic c for [110] edge normals {c_cubic*1000:.2f} MPa")
print(f"width factor if c is replaced by cubic c {aniso_factor:.2f}")
print(f"width factor from +1 % facet energy {facet_factor:.2f}")
print(f"facet slope {np.tan(theta):.3f}, width factor if edge energy")
print(f"  shifts by slope*c*h {slope_factor:.2f}")
print(f"FULL optimal square, product-profile corners {opt_corner:.2f} nm")
print(f"Burgers vector length {burgers:.3f} nm")
print(f"dislocation-limited film height {h_disloc:.2f} nm")
print("all assertions hold")
```

Output:

```
shear modulus 55 GPa, Poisson ratio 0.20
misfit 2.0 %, height 3.0 nm
facet angle 25.24 degrees
facet, top surface energy 1.00, 1.00 J/m^2
misfit stress 3.300 GPa
elastic constant c 25.21 MPa
c*h 0.0756 J/m^2
edge energy Gamma 0.2239 J/m^2
exponent Gamma/(c h) 2.960
sloping edge width w 6.36 nm
cutoff length phi*h 1.420 nm
length b 27.41 nm
alpha0 = e*b 74.51 nm
compliance*modulus, modes 0.79998
compliance*modulus, formula 0.80000
Fourier minus full B, largest, s=1 0.00035
log minus full B, s=t=1 1.5480
log minus full B, s=1 t=2 2.1238
corner coefficient, t=1 and t=2: 0.011, 0.004
LOG energy: optimal square width 74.51 nm
LOG energy: threshold width 202.55 nm
LOG energy: threshold/optimum 2.7183
LOG branch aspect 2: s 149.0 nm, t 298.1 nm
LOG branch aspect 4: s 118.3 nm, t 473.1 nm
LOG branch aspect 10: s 96.2 nm, t 962.4 nm
LOG onset delta^2/ln(a/a_c) 3.003
FULL energy: optimal square width 161.58 nm
FULL energy: threshold width 136.11 nm
FULL energy: threshold/optimum 0.8424
FULL energy: threshold/alpha0 1.8266
FULL onset delta^2/ln(a/a_c) 1.645
energy/volume, LOG best square -25.340 meV/nm^3
energy/volume, FULL best square -11.686 meV/nm^3
energy/volume, infinite wire -12.670 meV/nm^3
FULL at sqrt(st)=202.5 nm: aspect 5.85
  its widths 83.7 nm, 490.0 nm
  energy gain over square 87.73 eV
FULL at sqrt(st)=822 nm: width/alpha0 1.0058
thermal energy at 870 K 0.0750 eV
cubic constants C11 C12 C44 148 56 74 GPa
cubic compliance [100], [110] 0.01356, 0.01211 1/GPa
cubic c for [110] edge normals 20.14 MPa
width factor if c is replaced by cubic c 2.11
width factor from +1 % facet energy 1.36
facet slope 0.471, width factor if edge energy
  shifts by slope*c*h 1.60
FULL optimal square, product-profile corners 161.51 nm
Burgers vector length 0.384 nm
dislocation-limited film height 4.06 nm
all assertions hold
```
